# Ring-oscillator slowdown from a pMOS-only threshold drift

## Question

Bias-temperature stress raises the threshold magnitude of the pMOS transistors in a ring oscillator. The ring has $N=7$ identical CMOS inverters. Supply, load and temperature are the same before and after stress, and the nMOS transistors are unchanged.

The overdrive is $V_{ov}=V_{DD}-|V_T|$, a positive number for both transistor types. The threshold drift $D$ is the increase of the pMOS $|V_T|$. An edge delay is the time from the input crossing $V_{DD}/2$ to the output crossing $V_{DD}/2$. It varies as $V_{ov}^{-a}$, where $V_{ov}$ belongs to the transistor that drives the edge. "Balanced" means that the rising and falling delays are equal before stress.

Data: $V_{DD}=0.90$ V, fresh $|V_T|=0.30$ V, $D=30$ mV, $a=1.3$, load $C=2.0$ fF per node, and saturated drive current $I_{on}=50$ µA at full gate drive before stress. A transistor at full gate drive is saturated while its drain bias exceeds 0.4 V.

## Part (a): the edge delays

**Derive the delay of one edge for a step input, and state when it follows the given power law. Find the rising delay before and after stress.**

When the input steps to ground, the nMOS turns off and the pMOS charges the output node from 0. Charge conservation gives

$$C\,\frac{dV}{dt}=I .$$

While the output rises from 0 to $V_{DD}/2$, the drain bias of the pMOS falls from 0.90 V to 0.45 V. This stays above 0.4 V, so the current keeps its saturated value $I_{on}$. Integrating at constant current gives

$$t_r=\frac{C}{I_{on}}\int_0^{V_{DD}/2}dV=\frac{C\,V_{DD}}{2I_{on}} .$$

If the saturated current varies as $I_{on}\propto V_{ov}^{a}$, then $t_r\propto V_{ov}^{-a}$ at fixed $C$ and $V_{DD}$. With this current law, a step input and saturation down to half supply are therefore sufficient conditions.

Before stress,

$$t_r=\frac{(2.0\ \text{fF})(0.90\ \text{V})}{2(50\ \mu\text{A})}=18.0\ \text{ps}.$$

The drift lowers the pMOS overdrive from $V_{ov}=0.60$ V to $V_{ov}-D=0.57$ V. The rising delay grows by the factor

$$r=\frac{t_r'}{t_r}=\left(\frac{V_{ov}-D}{V_{ov}}\right)^{-a}=(0.95)^{-1.3}=1.06895,$$

so $t_r'=19.24$ ps. The nMOS drives the falling edge, and its delay stays at $t_f=18.0$ ps.

## Part (b): the period

**Express the period through $t_r$ and $t_f$, and evaluate it before and after stress.**

Consider one edge travelling round the ring. Each inverter reverses its direction. After one lap it has been inverted an odd number of times, so it returns to its starting node with the opposite direction. A second lap restores the original state.

In these two laps every node switches twice, once upward and once downward. The edge therefore spends $N$ rising delays and $N$ falling delays:

$$T=N(t_r+t_f).$$

With the numbers of part (a),

$$T=7(18.00+18.00)\ \text{ps}=252.0\ \text{ps},$$
$$T'=7(19.241+18.000)\ \text{ps}=260.7\ \text{ps}.$$

## Part (c): the frequency

**Find the fractional loss of frequency. Explain how it differs from the fractional gain in period, and expand both to second order in $x=D/V_{ov}$.**

Put $t_f=t_r$ for the balanced fresh ring and $t_r'=r\,t_r$ after stress. The number of stages and the delay scale cancel:

$$\frac{T'}{T}=\frac{r\,t_r+t_r}{2t_r}=\frac{1+r}{2}.$$

Since $f=1/T$, the loss of frequency relative to the fresh frequency is

$$L=1-\frac{f'}{f}=1-\frac{2}{1+r}
=1-\frac{2}{1+(1-D/V_{ov})^{-a}} .$$

For the given data,

$$L=1-\frac{2}{2.06895}=0.0333 .$$

The ring slows by about 3.3 % in frequency, from 3.968 GHz to 3.836 GHz. The period grows by $(r-1)/2=3.45\,\%$. The two percentages describe the same change; the first is smaller because it is relative to the larger of the two frequencies, whereas the second is relative to the smaller of the two periods.

For the expansion, the binomial series gives

$$r-1=ax+\frac{a(a+1)}{2}x^2+\dots$$

Half of this is the period gain:

$$\frac{T'}{T}-1=\frac{ax}{2}+\frac{a(a+1)}{4}x^2+\dots$$

Write $\delta=r-1$. The frequency loss is

$$L=\frac{\delta/2}{1+\delta/2}=\frac{\delta}{2}-\frac{\delta^2}{4}+\dots$$

To second order, $\delta^2=a^2x^2$. Hence

$$L=\frac{ax}{2}+\frac{a(a+1)-a^2}{4}x^2+\dots
=\frac{ax}{2}+\frac{a}{4}x^2+\dots$$

Here $x=0.05$. The common linear term is $1.3\times0.05/2=3.25\,\%$. The quadratic terms raise the frequency loss to 3.33 % and the period gain to 3.44 %.

The linear term is a product of three factors: the relative loss of overdrive, the delay exponent, and the half share of the period that the pMOS controls. At fixed $D$ and $a$ it varies as $1/V_{ov}$, so a lower supply makes the same drift more costly. The power law cannot be carried to $V_{ov}\to0$, where it predicts infinite delay, because it omits subthreshold conduction.

## Part (d): unequal edges

**Let rising edges occupy a fraction $w$ of the fresh period. Generalize the result and apply it to a pMOS with two thirds of the nMOS drive current. What happens if both transistor types drift equally in the balanced ring?**

By definition $Nt_r=wT$ and $Nt_f=(1-w)T$. Stretching the rising part by $r$ gives

$$\frac{T'}{T}=wr+(1-w)=1+w(r-1),$$
$$L=1-\frac{1}{1+w(r-1)} .$$

The weaker pMOS has a fresh delay of $18/(2/3)=27$ ps, so

$$w=\frac{27}{27+18}=0.60 .$$

The period ratio is $1+0.60(0.06895)=1.0414$, and the frequency loss is 3.97 %. In this step-input model, balance is therefore needed for the factor one half. With gradual inputs the two delays influence each other, and the weight of the pMOS drift need not equal $w$.

As $w\to0$ the pMOS drift has no effect on the period. As $w\to1$ the whole period stretches by $r$. The second limit has the same period ratio as a balanced ring in which both types drift by 30 mV, since both delays then grow by $r$. The loss is $1-1/1.06895=6.45\,\%$, a little less than twice the pMOS-only loss.

## Part (e): removing the step input

**In a ring, each input is the gradual output of the preceding inverter. Integrating the seven coupled node voltages, with both transistors of every inverter included and $I_{on}\propto V_{ov}^{1.3}$, gives a period of 392.51 ps before stress and 409.06 ps after pMOS stress. If both types drift by 30 mV, the frequency loss is 7.924 %. Compare these data with part (c).**

The calculation uses the following current law. Let $V_g$ be the instantaneous gate drive minus $|V_T|$. The transistor is off for $V_g<0$. Otherwise its saturated current is $I_s=I_{on}(V_g/0.60\ \text{V})^{1.3}$, with $I_{on}=50$ µA, and it saturates above the drain bias $V_s=(0.4\ \text{V})(V_g/0.60\ \text{V})^{0.65}$. At a smaller drain bias $V_D$ the current is $I_s\,u(2-u)$ with $u=V_D/V_s$. The result depends somewhat on this law: keeping $V_s$ fixed at 0.4 V would give a pMOS-only loss of 4.39 %.

With the data given, the pMOS-only loss is

$$1-\frac{392.51}{409.06}=4.05\,\%,$$

about one fifth larger than 3.33 %. Halving the time step changes this loss by less than $10^{-5}$ percentage points, so the difference is not a time-step error.

The two calculations use the exponent 1.3 differently. Part (c) assigns it to the delay. The transient calculation assigns it to the saturated current, and the delay exponent then follows from the circuit. When both types drift equally, the period ratio is $1/(1-0.07924)=1.0861$. The effective delay exponent for this threshold shift is therefore

$$a_{eff}=\frac{\ln(1.0861)}{\ln(0.60/0.57)}\approx1.61 .$$

Using $r=1.0861$ in the formula of part (c) gives $L=4.13\,\%$, close to the transient value of 4.05 %. Most of the discrepancy thus comes from the delay exponent, not from the averaging of two edges.

A likely cause is the lower gate drive during a gradual input transition. At an instantaneous gate drive $V_G$, the relative loss of saturated current is approximately $aD/(V_G-|V_T|)$, which is larger when $V_G$ is smaller. The current of the opposing transistor also changes the delay, and the data do not separate the two effects.

The near-halving survives for a reason of symmetry. Exchanging the transistor types and replacing each node voltage $V$ by $V_{DD}-V$ leaves this symmetric ring unchanged. The period therefore has equal first derivatives with respect to the pMOS and nMOS drifts, and to first order one drift produces half the change in $\ln T$ caused by both. The data give 0.0413 for one and 0.0826 for both.

## Part (f): application to a real technology

**Assess the estimate for 28 nm-class CMOS logic with a high-k dielectric and metal gate.**

The supply, thresholds and 1.2 nm equivalent oxide thickness are rough typical values for this class. A drift of a few tens of millivolts is a reasonable scale for ageing. The 18 ps edge delay is on the slow side for a lightly loaded inverter, but a common change of $C/I_{on}$ cancels from the percentage in part (c). The step-input assumption fails in a real ring; removing it moves the model result from 3.33 % to 4.05 %. Replacing the abrupt turn-on by a smooth one, with subthreshold conduction at 398 K, gives 3.97 %. This change also raises the current just above threshold, so the shift is not due to subthreshold conduction alone. Adding 0.1 fF between gate and drain, with the abrupt turn-on, gives 4.06 %.

If the drift came from charge located at the silicon–oxide interface, its sheet density would be

$$\Delta N=\frac{3.9\,\epsilon_0}{1.2\ \text{nm}}\frac{D}{e}
\approx5.4\times10^{11}\ \text{cm}^{-2}.$$

Other changes can be sized with the step-input model, taking each separately:

- A further 1 % loss of pMOS drive current, for example through mobility, raises the loss from 3.33 % to 3.83 %.
- A 5 mV nMOS drift raises it to 3.84 %.
- Recovery of one fifth of the pMOS drift before measurement lowers it to 2.65 %.
- Changing the delay exponent by $\pm0.1$ gives a range from 3.08 % to 3.59 %.
- If the saturation voltage at full gate drive before stress is 0.6 V instead of 0.4 V, the transistor leaves saturation before half supply. With the current law of part (e) otherwise unchanged, the loss is 3.22 %.

Supply control matters as well. Part (a) gives $f\propto V_{ov}^{a}/V_{DD}$. A 1 % lower supply removes 9 mV from both quantities, so without any ageing

$$1-\frac{(0.591/0.600)^{1.3}}{0.99}=0.96\,\%.$$

This is more than a quarter of the ageing signal. A measured frequency loss can be converted into a pMOS drift with the formula of part (c) if supply and temperature are matched, the nMOS drift is negligible (which is not assured with high-k dielectrics), the pMOS changes only in its threshold (not, for example, in its mobility), the edges are balanced, and $a$ is the ring's own delay exponent for a threshold shift at fixed supply. An exponent fitted to a supply sweep need not be the same. Even under these conditions the conversion is approximate. For the ring of part (e), whose true drift is 30 mV, the exponent 1.61 gives about 29 mV, whereas the current exponent 1.3 gives about 36 mV.

## Table of computed values

```
Supply: 0.90 V
Fresh threshold magnitude: 0.30 V
Fresh overdrive: 0.60 V
pMOS drift: 30 mV
Delay exponent: 1.3 (no unit)
Stages: 7
Load per node: 2.0 fF
Drive current: 50 uA
Saturation drain voltage: 0.4 V
Fresh edge delay: 18.000 ps
Aged rising-edge delay: 19.241 ps
Rising-edge delay ratio: 1.06895 (no unit)
Fresh period: 252.00 ps
Aged period: 260.69 ps
Fresh frequency: 3.9683 GHz
Aged frequency: 3.8360 GHz
Frequency loss, logic ring: 3.333 %
Frequency loss, closed formula: 3.333 %
Period gain: 3.448 %
Linear estimate: 3.250 %
Second-order frequency loss: 3.331 %
Second-order period gain: 3.437 %
Equivalent oxide thickness: 1.2 nm
Interface sheet density for the drift: 5.39e+11 1/cm2
Transient ring, fresh period: 392.51 ps
Transient ring, pMOS-aged period: 409.06 ps
Transient loss, pMOS drift only: 4.046 %
Transient loss, nMOS drift only: 4.046 %
Transient loss, both drift: 7.924 %
Shift of pMOS loss on halving time step: -0.00000 percentage points
Temperature of subthreshold case: 398.15 K
Subthreshold slope factor: 1.3 (no unit)
Transient loss with subthreshold current: 3.972 %
Gate-drain capacitance: 0.1 fF
Transient loss with gate-drain capacitance: 4.058 %
Late-saturation drain voltage: 0.6 V
Loss with late-saturation voltage: 3.224 %
Rising share of period, weak pMOS: 0.60 (no unit)
Loss with weak pMOS: 3.973 %
Loss with extra 1 % pMOS drive loss: 3.835 %
Loss after one fifth of drift recovers: 2.653 %
Added nMOS drift: 5 mV
Loss with added nMOS drift: 3.841 %
Loss with exponent lower by 0.1: 3.077 %
Loss with exponent higher by 0.1: 3.589 %
Loss from 1 % lower supply, no drift: 0.955 %
Assumed gate leakage density: 1.0 A/cm2
Gate leakage over drive current: 6.0e-07 (no unit)
```
